# Mean release time of a silica tetrahedron with reversible bridge hydrolysis: a program that tests the result

```python
"""
Result under test: mean time to release a silica tetrahedron held by 4 bridges,
    T = (25 + 23 r + 13 r^2 + 3 r^3) / (12 k),   r = c/k,
k = hydrolysis rate of one closed bridge, c = condensation rate of one open
bridge. State n = number of closed bridges; n = 0 means released.
h[n], c[n] = total rates down and up from n; tau_n = mean time from n to n-1.
The reference side solves the master equation, simulates trajectories, or uses
all 16 open/closed patterns. Times are in seconds unless a label says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq


def generator(down, up):
    """Rate matrix of the attached states, lowest state first."""
    size = len(down)
    q = np.zeros((size, size))
    for i in range(size):
        q[i, i] -= down[i]
        if i > 0:
            q[i, i - 1] += down[i]
        if i < size - 1:
            q[i, i] -= up[i]
            q[i, i + 1] += up[i]
    return q


def bond_rates(k, c, neighbours=4):
    n = np.arange(1, neighbours + 1)
    return k * n, c * (neighbours - n[:-1])


def solved_times(down, up):
    """Mean release times from each state, from the master equation."""
    return np.linalg.solve(-generator(down, up), np.ones(len(down)))


def solved_release(k, c, neighbours=4):
    return solved_times(*bond_rates(k, c, neighbours))[-1]


def formula_release(k, c):
    r = c / k
    return (25 + 23*r + 13*r**2 + 3*r**3) / (12*k)


def formula_tau(k, c):
    r = c / k
    return np.array([1 + 3*r/2 + r**2 + r**3/4,
                     1/2 + r/3 + r**2/12, 1/3 + r/12, 1/4]) / k


def share(r):
    return 1 - formula_release(1.0, 0.0) / formula_release(1.0, r)


def sensitivity(r):
    return r*(23 + 26*r + 9*r**2) / (25 + 23*r + 13*r**2 + 3*r**3)


# General rates: nested sum against the master equation
rng = np.random.default_rng(12345)
for trial in range(20):
    down = rng.uniform(0.2, 3.0, 4)
    up = rng.uniform(0.2, 3.0, 3)
    total = sum(np.prod(up[i:j] / down[i:j]) / down[j]
                for i in range(4) for j in range(i, 4))
    assert np.isclose(total, solved_times(down, up)[-1], rtol=1e-9)

# Equivalent bridges: symbolic solution of the master equation
r_sym = sp.symbols("r", positive=True)
m_sym = sp.Matrix([[1 + 3*r_sym, -3*r_sym, 0, 0],
                   [-2, 2 + 2*r_sym, -2*r_sym, 0],
                   [0, -3, 3 + r_sym, -r_sym],
                   [0, 0, -4, 4]])
t_sym = m_sym.LUsolve(sp.ones(4, 1))[3]
poly = (25 + 23*r_sym + 13*r_sym**2 + 3*r_sym**3) / 12
assert sp.simplify(t_sym - poly) == 0

# All 16 bond patterns, without grouping them by bridge number
k_hyd, c_con = 100.0, 200.0
ratio = c_con / k_hyd
q16 = np.zeros((16, 16))
for pattern in range(1, 16):
    for bit in range(4):
        rate = k_hyd if pattern & (1 << bit) else c_con
        q16[pattern, pattern ^ (1 << bit)] += rate
        q16[pattern, pattern] -= rate
t16 = np.linalg.solve(-q16[1:, 1:], np.ones(15))[-1]
t_release = formula_release(k_hyd, c_con)
assert np.isclose(t16, t_release, rtol=1e-10)

# Successive passage times and occupation times
down, up = bond_rates(k_hyd, c_con)
from_state = solved_times(down, up)
tau = formula_tau(k_hyd, c_con)
assert np.allclose(np.diff(np.r_[0.0, from_state]), tau, rtol=1e-9)
theta = np.zeros(4)
theta[0] = 1 / down[0]
for i in range(1, 4):
    theta[i] = (1 + up[i-1]*theta[i-1]) / down[i]
assert np.allclose(theta, np.linalg.inv(-generator(down, up))[-1], rtol=1e-9)
reforms = float(np.dot(up, theta[:3]))
hydrolyses = float(np.dot(down, theta))

# Stochastic trajectories test the mean time and the event count
runs = 20000
state = np.full(runs, 4)
clock = np.zeros(runs)
count = np.zeros(runs)
active = np.arange(runs)
while active.size:
    n = state[active]
    rate_down = k_hyd * n
    rate_all = rate_down + c_con * (4 - n)
    clock[active] += rng.exponential(size=active.size) / rate_all
    closes = rng.random(active.size) * rate_all >= rate_down
    state[active] += np.where(closes, 1, -1)
    count[active] += closes
    active = active[state[active] > 0]
mc_error = clock.std(ddof=1) / np.sqrt(runs)
count_error = count.std(ddof=1) / np.sqrt(runs)
# Five standard errors allow for sampling noise
assert abs(clock.mean() - t_release) < 5 * mc_error
assert abs(count.mean() - reforms) < 5 * count_error

# Sensitivities: numerical derivatives of the solved release time
step = 1e-4
previous = 0.0
for r in [0.01, 0.1, 0.5, 1, 2, 5, 10, 50, 100]:
    by_c = np.log(solved_release(1, r*np.exp(step))
                  / solved_release(1, r*np.exp(-step))) / (2*step)
    by_k = np.log(solved_release(np.exp(step), r)
                  / solved_release(np.exp(-step), r)) / (2*step)
    assert abs(by_c - sensitivity(r)) < 1e-5
    assert abs(by_k + 1 + sensitivity(r)) < 1e-5
    assert previous < by_c < 3
    previous = by_c
r_half = brentq(lambda r: share(r) - 0.5, 0.01, 10)
r_unit = brentq(lambda r: sensitivity(r) - 1, 0.01, 10)
assert np.isclose(solved_release(1, r_half), 2*solved_release(1, 0), rtol=1e-9)

# Last passage time from the binomial equilibrium of attached states
for r in [0.1, 1.0, 2.0, 20.0]:
    closed = r / (1 + r)
    p_one = 4*closed*(1-closed)**3 / (1 - (1-closed)**4)
    assert np.isclose(solved_times(*bond_rates(1, r))[0], 1/p_one, rtol=1e-8)
r_equil = brentq(lambda r: formula_release(1, r)/formula_tau(1, r)[0] - 1.1,
                 0.5, 100)
r_power = brentq(lambda r: formula_release(1, r)/(r**3/4) - 1.1, 1, 1000)
assert abs(solved_release(1, 1000.0)/(1000.0**3/4) - 1) < 0.01

# Temperature dependence; rates are fixed at the reference temperature
e_hyd, e_con, temp, rise = 0.80, 0.70, 300.0, 10.0
k_boltz = const.k / const.e


def release_at(temperature):
    x = (1/temp - 1/temperature) / k_boltz
    return solved_release(k_hyd*np.exp(e_hyd*x), c_con*np.exp(e_con*x))


e_app = e_hyd + sensitivity(ratio)*(e_hyd - e_con)
dt = 0.01
slope = np.log(release_at(temp-dt)/release_at(temp+dt))
e_numeric = k_boltz*slope / (1/(temp-dt) - 1/(temp+dt))
assert abs(e_numeric - e_app) < 1e-5
heat_gain = release_at(temp) / release_at(temp + rise)

# Missing neighbours
t_three = (11 + 7*ratio + 2*ratio**2) / (6*k_hyd)
t_two = (3 + ratio) / (2*k_hyd)
assert np.isclose(t_three, solved_release(k_hyd, c_con, 3), rtol=1e-10)
assert np.isclose(t_two, solved_release(k_hyd, c_con, 2), rtol=1e-10)

# Recapture of a detached tetrahedron before it escapes
escape_half = (1 + 4*c_con*tau[0]) / t_release
for escape in [escape_half, 10*escape_half]:
    solved = solved_times(np.r_[escape, down], np.r_[4*c_con, up])[-1]
    assert np.isclose(solved, t_release + (1 + 4*c_con*tau[0])/escape,
                      rtol=1e-9)

# Nominal layer thickness and removal rate
density, molar_mass = 2.20, 60.08
number_density = density / molar_mass * const.N_A
layer_nm = number_density**(-1/3) * 1e7
removal = layer_nm / t_release * 60
diffusion = 1e-9
escape_cage = diffusion / (layer_nm*1e-9)**2
recapture_delay = (1 + 4*c_con*tau[0]) / escape_cage
static_rate = 0.1

# A last bridge that hydrolyses at half the common rate
down_slow = down.copy()
down_slow[0] /= 2
t_slow = solved_times(down_slow, up)[-1]
assert np.isclose(t_slow, t_release + tau[0], rtol=1e-10)


# Intermittent contact: same average hydrolysis rate, constant condensation
def phase(q, duration):
    size = len(q)
    block = np.zeros((2*size, 2*size))
    block[:size, :size] = q
    block[:size, size:] = np.eye(size)
    result = expm(block*duration)
    return result[:size, :size], result[:size, size:]


def pulsed_release(contact, period):
    """Mean release time from four bridges at the start of a contact."""
    q_on = generator(*bond_rates(k_hyd*period/contact, c_con))
    q_off = generator(*bond_rates(0.0, c_con))
    move_on, time_on = phase(q_on, contact)
    move_off, time_off = phase(q_off, period-contact)
    one_period = (time_on + move_on @ time_off) @ np.ones(4)
    return np.linalg.solve(np.eye(4) - move_on @ move_off, one_period)[-1]


contact, period = 20e-6, 2e-3
t_pulsed = pulsed_release(contact, period)
# The finite period leaves a small correction to the fast-switching limit
assert abs(pulsed_release(contact/1000, period/1000)/t_release - 1) < 1e-3

print(f"hydrolysis rate per bridge k = {k_hyd:.0f} 1/s")
print(f"condensation rate per open bridge c = {c_con:.0f} 1/s")
print(f"ratio r = c/k = {ratio:.2f}")
for i in range(3, -1, -1):
    print(f"passage time tau_{i+1} = {tau[i]*1e3:.3f} ms")
print(f"mean release time T = {t_release*1e3:.2f} ms")
print(f"T from 16 bond patterns = {t16*1e3:.2f} ms")
print(f"T from {runs} trajectories = {clock.mean()*1e3:.2f} ms")
print(f"standard error of trajectory mean = {mc_error*1e3:.2f} ms")
print(f"T without condensation = {formula_release(k_hyd, 0)*1e3:.2f} ms")
for i in range(3, -1, -1):
    print(f"time spent with {i+1} bridges = {theta[i]*1e3:.2f} ms")
print(f"mean re-formations per release = {reforms:.2f}")
print(f"mean hydrolyses per release = {hydrolyses:.2f}")
print(f"mean re-formations in trajectories = {count.mean():.2f}")
print("table: r, kT, re-formation share F, sensitivity S (no units)")
for r in [0, 0.1, 0.5, 1, 2, 5, 10]:
    print(f"  {r:5.1f} {formula_release(1, r):10.3f}"
          f" {share(r):8.3f} {sensitivity(r):8.3f}")
print(f"r at which F = 1/2: {r_half:.4f}")
print(f"r at which S = 1: {r_unit:.4f}")
print(f"r above which T/tau_1 < 1.1: {r_equil:.2f}")
print(f"r above which T/[c^3/(4k^4)] < 1.1: {r_power:.1f}")
print(f"T after halving c = {solved_release(k_hyd, c_con/2)*1e3:.2f} ms")
print(f"T after doubling k = {solved_release(2*k_hyd, c_con)*1e3:.2f} ms")
print(f"silica density (rough input) = {density:.2f} g/cm3")
print(f"SiO2 molar mass (input) = {molar_mass:.2f} g/mol")
print(f"nominal layer thickness d = {layer_nm:.4f} nm")
print(f"nominal removal rate d/T = {removal:.1f} nm/min")
print(f"T with three neighbours = {t_three*1e3:.2f} ms")
print(f"T with two neighbours = {t_two*1e3:.2f} ms")
print(f"T with last bridge at half rate = {t_slow*1e3:.2f} ms")
print(f"contact duration, period = {contact*1e6:.0f} us, {period*1e3:.0f} ms")
print(f"T with pulsed hydrolysis, contact start = {t_pulsed*1e3:.2f} ms")
print(f"barriers E_h, E_c (chosen) = {e_hyd:.2f}, {e_con:.2f} eV")
print(f"apparent activation energy at {temp:.0f} K = {e_app:.3f} eV")
print(f"strong re-formation limit 4E_h-3E_c = {4*e_hyd-3*e_con:.2f} eV")
print(f"release rate factor for {rise:.0f} K rise = {heat_gain:.3f}")
print(f"escape rate at which recapture doubles T = {escape_half:.1f} 1/s")
print(f"diffusion constant (rough input) = {diffusion:.1e} m2/s")
print(f"diffusive escape rate D/d^2 = {escape_cage:.2e} 1/s")
print(f"delay by local recapture = {recapture_delay*1e9:.1f} ns")
print(f"static dissolution rate (rough bound) = {static_rate:.1f} nm/min")
print(f"static rate / nominal removal rate = {static_rate/removal:.1e}")
print("no test failed")
```

Printed output:

```
hydrolysis rate per bridge k = 100 1/s
condensation rate per open bridge c = 200 1/s
ratio r = c/k = 2.00
passage time tau_4 = 2.500 ms
passage time tau_3 = 5.000 ms
passage time tau_2 = 15.000 ms
passage time tau_1 = 100.000 ms
mean release time T = 122.50 ms
T from 16 bond patterns = 122.50 ms
T from 20000 trajectories = 122.42 ms
standard error of trajectory mean = 0.83 ms
T without condensation = 20.83 ms
time spent with 4 bridges = 27.50 ms
time spent with 3 bridges = 50.00 ms
time spent with 2 bridges = 35.00 ms
time spent with 1 bridges = 10.00 ms
mean re-formations per release = 30.00
mean hydrolyses per release = 34.00
mean re-formations in trajectories = 30.00
table: r, kT, re-formation share F, sensitivity S (no units)
    0.0      2.083    0.000    0.000
    0.1      2.286    0.089    0.094
    0.5      3.344    0.377    0.477
    1.0      5.333    0.609    0.906
    2.0     12.250    0.830    1.510
    5.0     70.000    0.970    2.250
   10.0    379.583    0.995    2.597
r at which F = 1/2: 0.7325
r at which S = 1: 1.1251
r above which T/tau_1 < 1.1: 4.16
r above which T/[c^3/(4k^4)] < 1.1: 45.1
T after halving c = 53.33 ms
T after doubling k = 26.67 ms
silica density (rough input) = 2.20 g/cm3
SiO2 molar mass (input) = 60.08 g/mol
nominal layer thickness d = 0.3566 nm
nominal removal rate d/T = 174.7 nm/min
T with three neighbours = 55.00 ms
T with two neighbours = 25.00 ms
T with last bridge at half rate = 222.50 ms
contact duration, period = 20 us, 2 ms
T with pulsed hydrolysis, contact start = 113.05 ms
barriers E_h, E_c (chosen) = 0.80, 0.70 eV
apparent activation energy at 300 K = 0.951 eV
strong re-formation limit 4E_h-3E_c = 1.10 eV
release rate factor for 10 K rise = 3.253
escape rate at which recapture doubles T = 661.2 1/s
diffusion constant (rough input) = 1.0e-09 m2/s
diffusive escape rate D/d^2 = 7.86e+09 1/s
delay by local recapture = 10.3 ns
static dissolution rate (rough bound) = 0.1 nm/min
static rate / nominal removal rate = 5.7e-04
no test failed
```
